# Neutral fraction of negative-U interstitial hydrogen where H+ and H- balance

**Question**

I am trying to understand the charge states of interstitial hydrogen in a semiconductor. For a negative-U centre with a spin-degenerate neutral state, I am asked to show that the neutral fraction, at the Fermi level where the H\(^+\) and H\(^-\) populations are equal, is

\[
f_*=\frac{1}{1+\exp(|U|/2kT)} .
\]

I get a factor of 2 in front of the exponential, and I would have expected \(|U|\) rather than \(|U|/2\) inside it. Where do the factors go? And does the result say anything useful about hydrogen in a real material, say SiC during an anneal?

**Answer**

The 2 in front disappears because the neutral state has two spin states while there are two charged species to compare it with. The half in the exponent appears because \(|U|\) is the cost of making two neutral atoms.

**Assumptions and energies**

Let \(E_+\), \(E_0\) and \(E_-\) be the energies of the hydrogen with 0, 1 and 2 electrons, each with the lattice relaxed around that charge state. Define

\[
U=E_++E_--2E_0<0 .
\]

I use atomic units in the algebra, with \(k\) in hartree per kelvin. The result contains the ratio \(U/kT\), so eV can be used for the numbers.

Take isolated interstitials in thermal and charge equilibrium with electrons at chemical potential \(\mu\). H\(^+\) and H\(^-\) are spin singlets and H\(^0\) is a doublet. For now, let the three charge states have equal numbers of sites and equal vibrational weights. Molecules and bound pairs are not counted in the fraction.

The energy \(U\) must include relaxation, which can make it negative although electrons repel. A one-coordinate model shows this. With \(n\) electrons, orbital energy \(h\), bare repulsion \(U_0\), stiffness \(K\) and coupling \(\lambda\), let

\[
V_n(q)=hn+U_0\delta_{n,2}+\tfrac12Kq^2-\lambda qn .
\]

Setting \(dV_n/dq=0\) gives \(q=\lambda n/K\), and substitution lowers the energy by \(\lambda^2n^2/2K\). The three minima are therefore

\[
E_+=0,\qquad E_0=h-\frac{\lambda^2}{2K},\qquad E_-=2h+U_0-\frac{2\lambda^2}{K},
\]

so that

\[
U=U_0-\frac{2\lambda^2}{K}+\frac{\lambda^2}{K}=U_0-\frac{\lambda^2}{K}.
\]

For \(U_0=0.4\) eV, \(\lambda=2.8\) eV/Å and \(K=5.6\) eV/Å\(^2\), this is \(0.4-1.4=-1.0\) eV.

**Populations at the crossing**

Relative to H\(^0\), forming H\(^+\) gives an electron to the reservoir, which costs \(+\mu\), and forming H\(^-\) takes one, which costs \(-\mu\). With a common prefactor \(C\),

\[
N_+=Ce^{-(E_++\mu)/kT},\quad
N_0=2Ce^{-E_0/kT},\quad
N_-=Ce^{-(E_--\mu)/kT}.
\]

Equal charged populations require equal exponents:

\[
E_++\mu_*=E_--\mu_*
\quad\Rightarrow\quad
\mu_*=\frac{E_--E_+}{2}.
\]

At this point each charged species has formation energy

\[
E_++\mu_*=\frac{E_++E_-}{2}=E_0+\frac U2 ,
\]

where the last step uses the definition of \(U\). Thus

\[
\frac{N_0}{N_+}
=2\exp\!\left[\frac{-E_0+E_0+U/2}{kT}\right]
=2e^{-a},\qquad a=\frac{|U|}{2kT}.
\]

Since \(N_-=N_+\), the neutral fraction is

\[
f_*=\frac{N_0}{N_++N_0+N_-}
=\frac{2e^{-a}}{2+2e^{-a}}
=\frac{1}{1+e^a},
\]

which is the required result. The 2 in the numerator is spin; the first 2 in the denominator counts H\(^+\) and H\(^-\).

If you omit the spin degeneracy, you get \(1/(1+2e^a)\), which is probably your extra factor. That form does apply when a magnetic field splits the doublet by much more than \(kT\), provided \(U\) is then measured from the lower neutral state. A splitting equal to \(kT\) already needs about 220 T at 300 K and 740 T at 1000 K, so this limit is reachable only at a few kelvin.

**Why half of U, and what happens away from the crossing**

Multiplying the charged populations removes \(\mu\):

\[
\frac{N_+N_-}{N_0^2}
=\frac{e^{-(E_++E_-)/kT}}{4e^{-2E_0/kT}}
=\frac14e^{|U|/kT}.
\]

This is the mass-action law for \(2\mathrm H^0\rightleftharpoons\mathrm H^++\mathrm H^-\). The full \(|U|\) belongs to two neutral atoms; taking the square root gives \(|U|/2\) for one.

Now put \(\mu=\mu_*+xkT\). With \(A\) the charged population at the crossing, \(N_+=Ae^{-x}\), \(N_-=Ae^x\) and \(N_0=2Ae^{-a}\). Hence

\[
f_0(x)=\frac{2e^{-a}}{2e^{-a}+2\cosh x}
=\frac1{1+e^a\cosh x}.
\]

Because \(\cosh x\ge1\), the crossing gives the largest neutral fraction at fixed temperature and fixed energies.

When \(kT\gg|U|\), \(f_*\) tends to \(1/2\), since two of the four electronic states are neutral. When \(kT\ll|U|\), it tends to \(e^{-|U|/2kT}\). For positive \(U\), the same algebra gives \(1/(1+e^{-U/2kT})\), and the neutral state is the majority.

**An independent count**

You can obtain the same fraction without a chemical potential. Take \(N\) atoms with zero total charge, of which \(m\) are H\(^+\), \(m\) are H\(^-\) and \(N-2m\) are neutral. Relative to all atoms being neutral, each ion pair contributes energy \(U\), so the weight is

\[
W_m=\frac{N!}{m!\,m!\,(N-2m)!}\,2^{N-2m}e^{m|U|/kT}.
\]

For \(|U|/kT=4\), summing over \(m\) gives a mean neutral fraction of 0.11935 for 400 atoms and 0.11922 for 4000. The formula gives \(1/(1+e^2)=0.11920\).

**Unequal sites or vibrations**

Let \(w_+,w_0,w_-\) be the site and vibrational weights per spin state. If the charge states use different sites, assume low site filling. At equal charged populations,

\[
N_+=\sqrt{N_+N_-}=C\sqrt{w_+w_-}\,e^{-(E_0+U/2)/kT},
\qquad N_0=2Cw_0e^{-E_0/kT}.
\]

With \(R=\sqrt{w_+w_-}/w_0\), their ratio is \(N_0/N_+=(2/R)e^{-a}\), and therefore

\[
f_*=\frac{(2/R)e^{-a}}{2+(2/R)e^{-a}}=\frac1{1+Re^a}.
\]

The formula you were given is the case \(R=1\). Equating the weighted charged populations also moves the crossing to

\[
\mu_*=\frac{E_--E_+}{2}+\frac{kT}{2}\ln\frac{w_+}{w_-}.
\]

**Numbers for a SiC anneal**

Take rough, round parameters: a gap of 3.2 eV, \(T=1000\) K and \(10^{17}\) isolated hydrogens per cm\(^3\). The charge-transition levels, measured from the valence-band edge, are

\[
\varepsilon(+/0)=E_0-E_+=2.5\ \text{eV},\qquad
\varepsilon(0/-)=E_--E_0=1.5\ \text{eV}.
\]

Their difference is \(U=1.5-2.5=-1.0\) eV, and their midpoint is \(\mu_*=2.0\) eV. With \(kT=0.08617\) eV,

\[
a=\frac{1.0}{2(0.08617)}=5.80,\qquad
f_*=\frac1{1+e^{5.80}}=3.0\times10^{-3}.
\]

About 0.3% of the isolated hydrogen is neutral, or \(3.0\times10^{14}\) cm\(^{-3}\). The remainder is divided equally between H\(^+\) and H\(^-\).

Does the Fermi level sit at the crossing? Charge neutrality puts it close to there if hydrogen greatly outnumbers net dopants and carriers. With density-of-states masses equal to the free-electron mass, the electron density is \(1.4\times10^{14}\) cm\(^{-3}\) and the hole density is much smaller; carriers change \(f_0\) by about one part in a million.

For a net hydrogen charge per atom \(\delta=(N_+-N_-)/N\), and \(e^{-a}\ll1\), the populations above give

\[
\delta\approx-\tanh x,\qquad
f_0\approx\frac{e^{-a}}{\cosh x}\approx f_*\sqrt{1-\delta^2}.
\]

Adding \(5\times10^{16}\) ionized donors per cm\(^3\) gives \(\delta=-0.498\) and lowers the neutral fraction by 13% relative to \(f_*\). The estimate assumes that the donors do not bind the hydrogen, and it uses the 3.2 eV gap. With a gap 0.3 eV narrower, roughly the shift on heating to 1000 K, and the hydrogen levels fixed from the valence edge, free electrons take up more of the donor charge: \(\delta=-0.43\) and the drop is 10%.

**How far to trust it in SiC**

The gap is a rough room-temperature value for 4H-SiC; the hydrogen levels are round model values, not measurements. The uncertainty in \(U\) matters greatly: changing \(|U|\) to 0.9 or 1.1 eV, with the rest fixed, gives \(5.4\times10^{-3}\) or \(1.7\times10^{-3}\).

Vibrations and sites can matter as much. A harmonic mode of energy \(\omega\) has weight

\[
\sum_{j=0}^{\infty}e^{-(j+1/2)\omega/kT}
=\frac1{2\sinh(\omega/2kT)}.
\]

As an illustration, take mode energies of 0.35, 0.10 and 0.10 eV for H\(^+\), 0.25, 0.10 and 0.10 eV for H\(^0\), and three of 0.15 eV for H\(^-\). They give \(R=0.65\) and raise \(f_*\) to \(4.6\times10^{-3}\). Here \(U\) excludes zero-point energy, which is in the weights. Separately, site numbers of 4, 4 and 1 for H\(^+\), H\(^0\) and H\(^-\) give \(R=\sqrt{4\times1}/4=0.5\) and \(f_*=6.0\times10^{-3}\).

Narrowing the gap by 0.3 eV, with the hydrogen levels fixed from the valence edge, changes \(f_0\) by \(-0.09\%\) relative to \(f_*\). Ionic attraction has a larger effect. For relative permittivity \(\kappa=10\) and total ion density \(n_i\), linear screening gives

\[
\ell=\sqrt{\frac{\kappa kT}{4\pi n_i}},\qquad
\phi(r)=\frac{e^{-r/\ell}}{\kappa r}.
\]

Subtracting the bare potential \(1/\kappa r\) and letting \(r\to0\) leaves \(-1/\kappa\ell\). Building up the ion's charge gradually supplies a factor \(1/2\), so each ion is lowered by \(\Delta=1/(2\kappa\ell)\). Both charged states shift, hence \(|U|\to|U|+2\Delta\). Here \(\Delta=0.0033\) eV, which lowers \(f_*\) by about 4%.

**What cooling does**

At 300 K the equilibrium formula gives \(4.0\times10^{-9}\), but charge exchange may stop long before that temperature. Let \(n\) be the electron density, \(\sigma\) the cross-section for capture by H\(^0\), \(v\) the thermal speed, \(N_c\) the effective conduction-band density of states and \(E_c\) the band edge. Detailed balance for emission from H\(^-\) gives

\[
r_{\rm em}=\sigma vn\frac{N_0}{N_-}.
\]

Inserting \(n=N_ce^{-(E_c-\mu)/kT}\) and \(N_0/N_-=2e^{[\varepsilon(0/-)-\mu]/kT}\), the chemical potential cancels:

\[
r_{\rm em}=2\sigma vN_c
\exp\!\left[-\frac{E_c-\varepsilon(0/-)}{kT}\right].
\]

The barrier is \(3.2-1.5=1.7\) eV. With an assumed, temperature-independent \(\sigma=10^{-15}\) cm\(^2\), the emission time is about \(6\times10^{-5}\) s at 1000 K and \(6\times10^{16}\) s at 300 K. By this route, equilibrium is fast during the anneal. On cooling, surplus H\(^0\) must turn into H\(^+\) and H\(^-\). At 300 K, H\(^0\) can lose its electron over a barrier of only \(3.2-2.5=0.7\) eV, in about 4 s if H\(^+\) has the same capture cross-section, but the abundant H\(^+\) usually takes the electron back. Removing neutral atoms for good requires another H\(^0\) to capture it. At the equilibrium electron density, that capture takes \(1/(\sigma vn)=(N_0/N_-)/r_{\rm em}\approx5\times10^8\) s. The last stage of the approach to equilibrium therefore takes years by this route, and ordinary cooling leaves the neutral fraction above its 300 K equilibrium value. Integrating these rates for cooling at 0.1 to 100 K/s leaves about \(10^{-6}\) to \(10^{-5}\), far above \(4\times10^{-9}\) but far below the anneal value. The constant \(\sigma\) is the weak point: the one-coordinate model above, with \(h=3.2\) eV to match these levels, puts a classical barrier of 0.36 eV on capture by H\(^0\), which would slow that capture by about 60 at 1000 K and about \(10^6\) at 300 K. Light, injected carriers or another exchange path would require a separate rate calculation.

Pairing also changes the picture on cooling. A rough measure of H\(^+\)–H\(^-\) binding, using a 0.3 nm contact distance and the bulk permittivity, is

\[
P=4\pi n_-\int_{r_c}^{b/2}r^2e^{b/r}\,dr,
\qquad b=\frac1{\kappa kT}.
\]

Here \(n_-\) is the H\(^-\) density and \(r_c\) the contact distance. The integral stops at \(b/2\), where its integrand is smallest. This counts Coulomb attraction only; chemical binding into H\(_2\) is left out and could make pairing stronger at either temperature. \(P\) is about 0.003 at 1000 K, so Coulomb pairs are few, but about 140 at 300 K. The 300 K value is sensitive to the contact distance: 0.4 nm gives about 5, and 0.5 nm about 0.9. With 0.3 nm, mobile hydrogen in equilibrium would be mostly paired, and a fraction defined for isolated atoms would describe a small remainder.

For real SiC, I would therefore use \(f_*\) as an estimate for isolated hydrogen during the hot step only where hydrogen greatly outnumbers the net dopants, with an uncertainty of at least a factor of two from \(U\), vibrations and sites. When the net dopant density reaches 0.9 of the hydrogen density, the neutral fraction has fallen to roughly half of \(f_*\): about 0.43 of it for acceptors, and for donors 0.45 with the 3.2 eV gap or about 0.6 with a gap 0.3 eV narrower. In a device layer where the dopants set the Fermi level, \(f_*\) is an upper limit for the chosen energies and weights, and the neutral fraction can be much smaller. I would not use its 300 K value as the neutral fraction after cooling.

## Computed values

```
Temperature: 1000 K
kT: 0.08617 eV
Band gap (rough): 3.2 eV
Level (+/0) above valence band: 2.5 eV
Level (0/-) above valence band: 1.5 eV
U: -1.0 eV
|U|/(2kT): 5.8023 (no unit)
mu at equal populations: 2.0000 eV
H+ fraction at crossing: 0.498494 (no unit)
H0 fraction at crossing: 3.0116e-03 (no unit)
H- fraction at crossing: 0.498494 (no unit)
Hydrogen density: 1.0e+17 cm^-3
Neutral density: 3.012e+14 cm^-3
H0 fraction at 300 K: 3.984e-09 (no unit)
H0 fraction at 500 K: 9.125e-06 (no unit)
H0 fraction at 1500 K: 2.047e-02 (no unit)
Lattice model bare U: 0.4 eV
Lattice coupling: 2.8 eV/angstrom
Lattice stiffness: 5.6 eV/angstrom^2
Lattice model relaxed U: -1.0 eV
Canonical test, |U|/kT = 4, limit: 0.1192029 (no unit)
Canonical sum, 400 atoms: 0.1193520 (no unit)
Canonical sum, 4000 atoms: 0.1192178 (no unit)
H0 fraction if U = -0.9 eV: 5.367e-03 (no unit)
H0 fraction if U = -1.1 eV: 1.688e-03 (no unit)
Modes H plus: 0.35, 0.10, 0.10 eV
Modes H zero: 0.25, 0.10, 0.10 eV
Modes H minus: 0.15, 0.15, 0.15 eV
Vibrational R: 0.6540 (no unit)
H0 fraction with vibrations: 4.597e-03 (no unit)
Site numbers +,0,-: 4, 4, 1 (no unit)
Site-number R: 0.500 (no unit)
H0 fraction with these sites: 6.005e-03 (no unit)
Density-of-states mass: 1.0 electron masses
Electrons at neutrality: 1.37e+14 cm^-3
Holes at neutrality: 1.27e+10 cm^-3
H0 change from carriers: -9.4e-07 (relative)
Electrons, gap 0.3 eV smaller: 4.26e+15 cm^-3
H0 change, smaller gap: -9.1e-04 (relative)
Donor density tried: 5.0e+16 cm^-3
mu with donors: 2.0472 eV
Net H charge with donors: -0.4976 e per H
H0 with donors / H0 at crossing: 0.8670 (no unit)
Carrier degeneracy exp[(mu-Ec)/kT]: 8.9e-07 (no unit)
Relative permittivity: 10 (no unit)
Screening length: 21.86 nm
Screening shift per ion: 0.00329 eV
H0 change from screening: -0.037 (relative)
Pair contact distance: 0.3 nm
Pairing parameter, 1000 K: 2.68e-03 (no unit)
Pairing parameter, 300 K: 1.38e+02 (no unit)
H per SiC formula unit: 2.1e-06 (no unit)
Capture cross-section: 1e-15 cm^2
Electron emission time, 1000 K: 5.67e-05 s
Electron emission time, 300 K: 6.18e+16 s
```
